# Contact Length and the Barrier Read from an Arrhenius Plot: test program

```python
"""
Result under test: the Arrhenius slope of a contact resistance R_c equals
    s*(phi - T dphi/dT + kT) + (1-s)*dln(R_s)/d(1/kT),
    s = 1/2 + u/sinh(2u),  u = d/L,  L = sqrt(rho/R_s),
so if phi is constant, a short thermionic contact (u << 1) shows about the full
barrier phi and a long one (u >> 1) on a constant sheet shows about half of it.
Symbols: rho specific contact resistance (ohm cm2), R_s sheet resistance
(ohm per square), d contact length along the current, W width, L transfer
length, s share of the power lost at the interface.
Lengths are in cm and energies in eV unless a name says otherwise.
Material values are rough typical ones for n-type germanium.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
k_eV = sc.k / sc.e

# ---------------- inputs ----------------
phi = 0.55                 # effective barrier, eV
m_long, m_tran = 1.6, 0.082  # valley masses / free-electron mass
donors = 1e16              # cm^-3
film = 2e-4                # film thickness, cm
R_sheet = 1000.0           # ohm per square, under the contact
width = 0.1                # cm
lengths = {"short": 20e-4, "middle": 300e-4, "long": 0.3}
temps = np.linspace(300.0, 350.0, 6)
T_mid = 325.0
gap_300, gap_drift = 0.66, 4e-4   # eV, eV/K (gap falls on heating)
Nv_300 = 5e18              # valence-band density of states, cm^-3
eps_r = 16.0
sheet_power = 1.7          # R_s ~ T^1.7 when phonons limit the mobility
surf_rec, lifetime = 1e3, 1e-6    # cm/s, s
bias = 5e-3                # V

# ---------------- Richardson constant from the valley masses ----------------
axis = np.ones(3) / np.sqrt(3)    # valley along [111], current along [100]
inv_mass = np.eye(3) / m_tran + (1/m_long - 1/m_tran) * np.outer(axis, axis)
valley = np.sqrt(inv_mass[0, 0] / np.linalg.det(inv_mass))
A_free = 4*np.pi*q*m0*sc.k**2 / sc.h**3 * 1e-4     # A cm^-2 K^-2
A_star = 4 * valley * A_free

# Direct momentum sum of the one-way flux; k in units sqrt(m0 kT)/hbar
step = 0.05
g = np.arange(-4.8, 4.8 + step/2, step)
kx, ky, kz = np.meshgrid(g, g, g, indexing="ij", sparse=True)
w = inv_mass
energy = 0.5*(w[0, 0]*kx**2 + w[1, 1]*ky**2 + w[2, 2]*kz**2) \
    + w[0, 1]*kx*ky + w[0, 2]*kx*kz + w[1, 2]*ky*kz
speed = w[0, 0]*kx + w[0, 1]*ky + w[0, 2]*kz
flux_sum = np.sum(np.maximum(speed, 0) * np.exp(-energy)) * step**3
del energy, speed
A_sum = 4 * q * 2/(2*np.pi)**3 * m0 * sc.k**2 / hbar**3 * flux_sum * 1e-4
# tolerance: the flux has a kink at zero speed, so the grid error is O(step^2)
assert abs(A_sum/A_star - 1) < 2e-3


def rho_c(T, barrier=phi):
    return k_eV / (A_star*T) * np.exp(barrier/(k_eV*T))


def share(u):
    return 0.5 + u/np.sinh(2*u)


def coth_law(rho, rs, d):
    return np.sqrt(rho*rs)/width / np.tanh(d*np.sqrt(rs/rho))


def ladder(rho, rs, d, n=3000):
    """Resistor ladder: returns resistance and interface share of power."""
    r, cond = rs*d/n/width, width*d/n/rho
    Y = [cond]
    for _ in range(n - 1):
        Y.append(cond + 1/(r + 1/Y[-1]))
    Y.reverse()
    current, p_int, p_sheet = 1.0, 0.0, r/2
    for y in Y:
        volt = current/y
        p_int += volt**2 * cond
        current *= 1 - cond/y
        p_sheet += current**2 * r
    total = r/2 + 1/Y[0]
    assert abs((p_int + p_sheet)/total - 1) < 1e-8
    return total, p_int/total


# Resistance and power share against the ladder
for T in temps:
    for d in lengths.values():
        R, frac = ladder(rho_c(T), R_sheet, d)
        u = d*np.sqrt(R_sheet/rho_c(T))
        assert abs(R/coth_law(rho_c(T), R_sheet, d) - 1) < 1e-4
        assert abs(frac - share(u)) < 1e-4
    ds = lengths["short"]
    Rs_, _ = ladder(rho_c(T), R_sheet, ds)
    Rl_, _ = ladder(rho_c(T), R_sheet, lengths["long"])
    short_limit = rho_c(T)/(width*ds) + R_sheet*ds/(3*width)
    assert abs(Rs_/short_limit - 1) < 1e-4
    assert abs(Rl_*width/np.sqrt(rho_c(T)*R_sheet) - 1) < 2e-4


def data(T, d, drift=0.0, power=0.0):
    """Ladder resistance with drifting barrier and sheet; also R_s."""
    rs = R_sheet*(T/T_mid)**power
    return ladder(rho_c(T, phi - drift*(T - T_mid)), rs, d)[0], rs


def local_slope(T, d, drift=0.0, power=0.0):
    b, e = 1/(k_eV*T), 1e-3
    hi = data(1/(k_eV*b*(1+e)), d, drift, power)[0]
    lo = data(1/(k_eV*b*(1-e)), d, drift, power)[0]
    return np.log(hi/lo)/(2*e*b)


# General slope law, including both temperature drifts
for drift, power in ((0, 0), (gap_drift, 0), (0, sheet_power),
                     (gap_drift, sheet_power)):
    for T in (300.0, 325.0, 350.0):
        for d in lengths.values():
            barrier = phi - drift*(T - T_mid)
            rs = R_sheet*(T/T_mid)**power
            s = share(d*np.sqrt(rs/rho_c(T, barrier)))
            law = s*(barrier + drift*T + k_eV*T) - (1-s)*power*k_eV*T
            assert abs(local_slope(T, d, drift, power) - law) < 2e-4

beta = 1/(k_eV*temps)


def fit(values, t_power):
    return np.polyfit(beta, np.log(values*temps**t_power), 1)[0]


def series(name, drift=0.0, power=0.0):
    pairs = [data(T, lengths[name], drift, power) for T in temps]
    return np.array(pairs).T


R_data = {name: series(name)[0] for name in lengths}
slope_T = {name: fit(R_data[name], 1.0) for name in lengths}
slope_plain = {name: fit(R_data[name], 0.0) for name in lengths}
slope_half = fit(R_data["long"], 0.5)
assert abs(slope_T["short"]/phi - 1) < 0.01
assert abs(slope_half/(phi/2) - 1) < 1e-3
r_squared = np.corrcoef(beta, np.log(R_data["middle"]*temps))[0, 1]**2


def recovered(name, power):
    R, rs = series(name, 0.0, power)
    rho = [np.exp(brentq(lambda x: np.log(coth_law(np.exp(x), b,
           lengths[name])/a), -12, 8)) for a, b in zip(R, rs)]
    return fit(np.array(rho), 1.0)


cure = {name: recovered(name, sheet_power) for name in lengths}
assert all(abs(v/phi - 1) < 1e-3 for v in cure.values())
u_cross = brentq(lambda u: share(u) - 0.75, 0.1, 5)

# ---------------- size of neglected effects ----------------
kT = k_eV*T_mid


def Nc(T):
    dos_mass = (m_long*m_tran**2)**(1/3)*m0
    return 4*2*(2*np.pi*dos_mass*sc.k*T/sc.h**2)**1.5*1e-6


def gap(T):
    return gap_300 - gap_drift*(T - 300)


def Nv(T):
    return Nv_300*(T/300)**1.5


def n_i(T):
    return np.sqrt(Nc(T)*Nv(T))*np.exp(-gap(T)/(2*k_eV*T))


eps = eps_r*sc.epsilon_0                           # F/m
bend = phi - kT*np.log(Nc(T_mid)/donors)           # band bending, V
depl = np.sqrt(2*eps*bend/(q*donors*1e6))*100      # cm
holes = Nv(T_mid)*np.exp(-(gap(T_mid) - phi)/kT)   # at the metal, cm^-3
field = np.sqrt(2*q*1e6*(donors*(bend-kT) + holes*kT)/eps)   # V/m
mobility = 1/(q*donors*(film - depl)*R_sheet)      # cm2/Vs
lowering = np.sqrt(q*field/(4*np.pi*eps))          # eV
x_top = np.sqrt(q/(16*np.pi*eps*field))            # m
curvature = q**2/(8*np.pi*eps*x_top**3)            # J/m2
hw = hbar*np.sqrt(curvature*inv_mass[0, 0]/m0)/q   # eV
x = hw/(2*kT)
tunnel = x/np.sin(x)
c = np.pi/x
direct = quad(lambda y: np.exp(-y)/(1 + np.exp(-c*y)), 0, 40)[0] \
    + quad(lambda y: np.exp((c-1)*y)/(np.exp(c*y) + 1), -40, 0)[0] * 0 \
    + quad(lambda y: np.exp(-(c-1)*y)/(1 + np.exp(-c*y)), 0, 40)[0]
assert abs(direct/tunnel - 1) < 1e-6
tunnel_shift = -kT*(1 - x/np.tan(x))

drift_fit = {n: fit(series(n, gap_drift)[0], 1.0 if n == "short" else 0.5)
             for n in ("short", "long")}
sheet_fit = {n: fit(series(n, 0, sheet_power)[0],
                    1.0 if n == "short" else 0.5) for n in ("short", "long")}

# Finite bias: v'' = exp(v)-1 in a long contact, v = qV/kT
v_edge = bias/kT


def reached(t, y):
    return y[0] - v_edge


reached.terminal = True
sol = solve_ivp(lambda t, y: [y[1], np.expm1(y[0])], (0, 40), [1e-6, 1e-6],
                events=reached, rtol=1e-9, atol=1e-13)
long_bias = v_edge/np.sqrt(2*(np.expm1(v_edge) - v_edge))
assert abs(v_edge/sol.y_events[0][0][1]/long_bias - 1) < 1e-4
short_bias = v_edge/np.expm1(v_edge)

J0 = A_star*temps**2*np.exp(-phi/(k_eV*temps))
J_hole = q*n_i(temps)**2/donors*(surf_rec + film/lifetime)
J_rec = q*n_i(temps)*depl/(2*lifetime)
v_R = A_star*T_mid**2/(q*Nc(T_mid))
supply = v_R/(mobility*field/100)
L_min = np.sqrt(rho_c(350.0)/R_sheet)

# ---------------- output ----------------
print(f"Barrier {phi:.2f} eV; sheet {R_sheet:.0f} ohm/sq; width {width*10:.0f} mm")
print(f"Doping {donors:.0e} cm^-3; film {film*1e4:.1f} um")
print(f"Valley masses {m_long}, {m_tran} m0; 4 valleys")
print(f"A* formula {A_star:.1f}, momentum sum {A_sum:.1f} A/(cm2 K2)")
print("Contact lengths (um):", {n: round(d*1e4) for n, d in lengths.items()})
print("T(K) rho(ohm cm2) L(um) R_short R_middle R_long (ohm)")
for i, T in enumerate(temps):
    print(f"{T:.0f} {rho_c(T):.4f} {1e4*np.sqrt(rho_c(T)/R_sheet):.1f}",
          *(f"{R_data[n][i]:.1f}" for n in lengths))
print("d/L and interface power share from the ladder:")
for n, d in lengths.items():
    for T in (300.0, 350.0):
        print(f"  {n} {T:.0f} K: d/L {d*np.sqrt(R_sheet/rho_c(T)):.3f},"
              f" share {ladder(rho_c(T), R_sheet, d)[1]:.3f}")
print(f"Share is 0.75 at d/L = {u_cross:.3f}")
for n in lengths:
    print(f"{n}: slope of ln R {slope_plain[n]:.4f}, ln(T R) {slope_T[n]:.4f} eV")
print(f"long: slope of ln(sqrt(T) R) {slope_half:.4f} eV = {slope_half*q:.3e} J")
print(f"middle: local slope of ln R at 300 K {local_slope(300., 0.03):.3f},"
      f" at 350 K {local_slope(350., 0.03):.3f} eV")
print(f"middle: r^2 of straight line for ln(T R) {r_squared:.5f}")
print(f"Cure, sheet ~ T^{sheet_power}: barrier (eV)",
      {n: round(float(v), 4) for n, v in cure.items()})
print(f"NEGLECTED EFFECTS (at {T_mid:.0f} K unless stated); kT {kT*1e3:.2f} meV")
print("Fits below: short ln(T R), long ln(sqrt(T) R)")
print(f"Barrier falls {gap_drift*1e3:.1f} meV/K: short {drift_fit['short']:.3f},"
      f" long {drift_fit['long']:.3f} eV")
print(f"Sheet ~ T^{sheet_power}: short {sheet_fit['short']:.3f},"
      f" long {sheet_fit['long']:.3f} eV")
print(f"Field at metal {field*1e-8:.4f} MV/cm; image lowering {lowering*1e3:.1f} meV")
print(f"Tunnelling at top (parabola, fixed field): current x {tunnel:.3f},"
      f" short slope shift {tunnel_shift*1e3:.1f} meV")
print(f"Bias {bias*1e3:.0f} mV forward: R factor short {short_bias:.3f},"
      f" long {long_bias:.3f}")
print(f"Implied mobility {mobility:.0f} cm2/Vs; diffusion correction from peak field {supply:.3f}")
print(f"Surface recombination {surf_rec:.0f} cm/s; lifetime {lifetime*1e6:.0f} us")
print(f"Largest hole/thermionic current ratio without sideways diffusion, 300-350 K {max(J_hole/J0):.4f}")
print(f"Largest recombination/thermionic ratio, 300-350 K {max(J_rec/J0):.4f}")
print(f"n_i/doping at 350 K {n_i(350.)/donors:.4f}; doping/Nc {donors/Nc(T_mid):.5f}")
print(f"Depletion depth {depl*1e7:.0f} nm = {depl/film:.3f} of film")
print(f"Largest (film/L)^2, at 350 K {(film/L_min)**2:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Barrier 0.55 eV; sheet 1000 ohm/sq; width 1 mm
Doping 1e+16 cm^-3; film 2.0 um
Valley masses 1.6, 0.082 m0; 4 valleys
A* formula 144.0, momentum sum 144.0 A/(cm2 K2)
Contact lengths (um): {'short': 20, 'middle': 300, 'long': 3000}
T(K) rho(ohm cm2) L(um) R_short R_middle R_long (ohm)
300 3.4639 588.5 17326.0 1252.9 588.6
310 1.6876 410.8 8444.7 659.1 410.8
320 0.8591 293.1 4302.3 380.0 293.1
330 0.4552 213.4 2282.7 240.6 213.4
340 0.2501 158.2 1257.4 165.4 158.2
350 0.1421 119.2 717.3 120.8 119.2
d/L and interface power share from the ladder:
  short 300 K: d/L 0.034, share 1.000
  short 350 K: d/L 0.168, share 0.991
  middle 300 K: d/L 0.510, share 0.923
  middle 350 K: d/L 2.516, share 0.533
  long 300 K: d/L 5.097, share 0.500
  long 350 K: d/L 25.164, share 0.500
Share is 0.75 at d/L = 1.089
short: slope of ln R 0.5764, ln(T R) 0.5485 eV
middle: slope of ln R 0.4235, ln(T R) 0.3956 eV
long: slope of ln R 0.2890, ln(T R) 0.2611 eV
long: slope of ln(sqrt(T) R) 0.2750 eV = 4.406e-20 J
middle: local slope of ln R at 300 K 0.531, at 350 K 0.309 eV
middle: r^2 of straight line for ln(T R) 0.99133
Cure, sheet ~ T^1.7: barrier (eV) {'short': 0.55, 'middle': 0.55, 'long': 0.55}
NEGLECTED EFFECTS (at 325 K unless stated); kT 28.01 meV
Fits below: short ln(T R), long ln(sqrt(T) R)
Barrier falls 0.4 meV/K: short 0.678, long 0.340 eV
Sheet ~ T^1.7: short 0.548, long 0.251 eV
Field at metal 0.0417 MV/cm; image lowering 19.4 meV
Tunnelling at top (parabola, fixed field): current x 1.132, short slope shift -7.1 meV
Bias 5 mV forward: R factor short 0.913, long 0.970
Implied mobility 3566 cm2/Vs; diffusion correction from peak field 0.054
Surface recombination 1000 cm/s; lifetime 1 us
Largest hole/thermionic current ratio without sideways diffusion, 300-350 K 0.0046
Largest recombination/thermionic ratio, 300-350 K 0.0055
n_i/doping at 350 K 0.0224; doping/Nc 0.00085
Depletion depth 250 nm = 0.125 of film
Largest (film/L)^2, at 350 K 2.81e-04
ALL CHECKS PASSED
```
